# Linear heat capacity of tunnelling dipoles with a constant density of splittings: a numerical check

```python
"""Heat capacity of tunnelling dipoles with a constant density of splittings.

Result under test: C = pi^2 n0 k^2 T / 6 per unit volume, where
  n0 = number of dipoles per volume and per unit splitting E (E >= 0),
  k  = Boltzmann constant, T = temperature, x = E/(kT).
It holds for E_min << kT << E_max with all dipoles in equilibrium.
Slow relaxation: Delta = E tanh(u), Delta0 = E sech(u), joint density
P dE du, relaxation rate R sech(u)^2, R = a (E/k)^3 coth(E/2kT).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k = const.k
eV = const.e
J_exact = np.pi**2 / 6


def schottky(x):
    """Heat capacity of one two-level dipole in units of k."""
    return (x / 2)**2 / np.cosh(x / 2)**2


# Inputs of the model dipolar glass
n0_eng = 1.0e21                 # 1/(eV cm^3)
n0 = n0_eng * 1e6 / eV          # 1/(J m^3)
T = 0.1                         # K
T_low = 0.05                    # K
E_max = 1.0e-3 * eV             # J
E_min = 1.0e-7 * eV             # J
theta_D = 200.0                 # K
atoms = 4.0e28                  # 1/m^3
dipole = 0.02 * eV * 1e-9       # C m
eps_r = 10.0
well_quantum = 5.0e-3 * eV      # J
rate_a = 1.0e8                  # 1/(s K^3)
t_meas = 10.0                   # s


def heat_capacity(temp):
    return np.pi**2 * n0 * k**2 * temp / 6


# Test: diagonalize dipoles with evenly spaced splittings and random mixing
rng = np.random.default_rng(4)
count = 20000
span = 60 * k * T
dE = span / count
E_grid = (np.arange(count) + 0.5) * dE
angle = rng.uniform(0, np.pi / 2, count)
H = np.zeros((count, 2, 2))
H[:, 0, 0] = np.cos(angle) * E_grid / (2 * k * T)
H[:, 1, 1] = -H[:, 0, 0]
H[:, 0, 1] = H[:, 1, 0] = np.sin(angle) * E_grid / (2 * k * T)
levels = np.linalg.eigvalsh(H) * k * T


def energy_density(temp):
    weight = np.exp(-(levels - levels[:, :1]) / (k * temp))
    mean = (levels * weight).sum(axis=1) / weight.sum(axis=1)
    return n0 * dE * mean.sum()


step = 1e-3 * T
C_diag = (energy_density(T + step) - energy_density(T - step)) / (2 * step)
C = heat_capacity(T)
assert abs(C_diag / C - 1) < 1e-5
heat = np.pi**2 * n0 * k**2 * (T**2 - T_low**2) / 12
heat_diag = energy_density(T) - energy_density(T_low)
assert abs(heat_diag / heat - 1) < 1e-5

# Test: the integral, its form after integration by parts, and the series
J_num = quad(schottky, 0, 80)[0]
J_parts = 2 * quad(lambda x: x / (np.exp(x) + 1), 0, 80)[0]
m = np.arange(1, 20001)
sign = (-1.0)**m
series = -np.sum(sign / m**2)
assert abs(J_num - J_exact) < 1e-8
assert abs(J_parts - J_exact) < 1e-8
assert abs(2 * series - J_exact) < 1e-7
for point in (0.0, 1.0, 2.5):
    fourier = np.pi**2 / 3 + 4 * np.sum(sign * np.cos(m * point) / m**2)
    assert abs(fourier - point**2) < 1e-6

# Test: density of excited dipoles
excited = n0 * k * T * np.log(2)
excited_num = n0 * k * T * quad(lambda x: 1 / (np.exp(x) + 1), 0, 80)[0]
assert abs(excited_num / excited - 1) < 1e-8

# Test: most active splitting
x_peak = brentq(lambda x: x * np.tanh(x / 2) - 2, 1, 5)
x_scan = np.linspace(0.1, 10, 99001)
assert abs(x_scan[np.argmax(schottky(x_scan))] - x_peak) < 2e-4


# Test: bounds on what the band edges remove
def upper_loss(X):
    return quad(schottky, X, X + 60)[0]


def upper_bound(X):
    return (X**2 + 2 * X + 2) * np.exp(-X)


for X in (2.0, 5.0, 12.0):
    assert 0 < upper_loss(X) < upper_bound(X)
for X in (0.1, 0.5, 2.0):
    assert 0 < quad(schottky, 0, X)[0] < X**3 / 12
X_one = brentq(lambda X: upper_loss(X) / J_exact - 0.01, 3, 20)
T_one = E_max / (k * X_one)
X_top = E_max / (k * T)
X_bottom = E_min / (k * T)
top_bound = upper_bound(X_top) / J_exact
bottom_bound = X_bottom**3 / 12 / J_exact

# Test: Jacobian from (Delta, Delta0) to (E, u)
Es, us = sp.symbols("E u", positive=True)
old = sp.Matrix([Es * sp.tanh(us), Es / sp.cosh(us)])
jac = old.jacobian([Es, us]).det()
ratio_jac = sp.simplify((jac / old[1]).rewrite(sp.exp))
assert sp.simplify(ratio_jac + 1) == 0

# Test: if strain shifts the asymmetry Delta, its matrix element between
# eigenstates is proportional to Delta0/E
for asym, tunnel in ((1.0, 0.3), (0.2, 1.4)):
    ham = 0.5 * np.array([[asym, tunnel], [tunnel, -asym]])
    vec = np.linalg.eigh(ham)[1]
    element = abs(vec[:, 0] @ np.diag([1.0, -1.0]) @ vec[:, 1])
    assert abs(element - tunnel / np.hypot(asym, tunnel)) < 1e-12

# Test: phonon modes in a shell, weighted by squared strain, grow as E^3
axis = np.arange(-42, 43)
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
wave = np.sqrt(kx**2 + ky**2 + kz**2)


def shell(radius):
    return wave[np.abs(wave - radius) < 1].sum()


assert abs(shell(40) / shell(20) / 8 - 1) < 0.03
for x in (0.5, 3.0):
    bose = 1 / np.expm1(x)
    assert abs((bose + 1) + bose - 1 / np.tanh(x / 2)) < 1e-12


# Slow relaxation: thermal average of the effective density divided by P
def max_rate(x, temp):
    return rate_a * (x * temp)**3 / np.tanh(x / 2)


def log_average(temp, time):
    def integrand(x):
        log_term = np.log(4 * time * max_rate(x, temp)) + np.euler_gamma
        return schottky(x) * log_term / 2
    return quad(integrand, 0, 60, limit=200)[0] / J_exact


def direct_average(temp, time):
    dx = 0.05
    x = (np.arange(800) + 0.5) * dx
    u = np.linspace(0, 30, 3001)
    sech2 = 1 / np.cosh(u)**2
    total = 0.0
    for xi in x:
        settled = -np.expm1(-time * max_rate(xi, temp) * sech2)
        inner = (settled.sum() - (settled[0] + settled[-1]) / 2) * (u[1] - u[0])
        total += schottky(xi) * inner * dx
    return total / J_exact


L = log_average(T, t_meas)
L_direct = direct_average(T, t_meas)
assert abs(L_direct / L - 1) < 1e-4
exponent = 1 + 1.5 / L
up, down = direct_average(1.05 * T, t_meas), direct_average(T / 1.05, t_meas)
exponent_direct = 1 + np.log(up / down) / (2 * np.log(1.05))
assert abs(exponent_direct - exponent) < 1e-3
time_gain = np.log(10) / (2 * L)
gain_direct = direct_average(T, 10 * t_meas) / L_direct - 1
assert abs(gain_direct - time_gain) < 1e-3

# Debye phonons
debye_int = quad(lambda x: x**4 / (4 * np.sinh(x / 2)**2), 0, 100)[0]
assert abs(debye_int / (4 * np.pi**4 / 15) - 1) < 1e-8


def phonons(temp):
    return 9 * atoms * k * (temp / theta_D)**3 * debye_int


T_cross = T * np.sqrt(C / phonons(T))
assert abs(phonons(T_cross) / heat_capacity(T_cross) - 1) < 1e-10

# Dipole coupling at the mean spacing of excited dipoles; higher well levels
spacing = excited**(-1 / 3)
coupling = dipole**2 / (4 * np.pi * const.epsilon_0 * eps_r * spacing**3)
total_dipoles = n0 * E_max
y = well_quantum / (k * T)
log_well = np.log10(total_dipoles * k * y**2 / C) - y / np.log(10)

print(f"Density of splittings n0: {n0_eng:.2e} 1/(eV cm^3)")
print(f"Density of splittings n0 in SI: {n0:.4e} 1/(J m^3)")
print(f"Temperature T: {T:.2f} K")
print(f"Thermal energy kT: {k*T/eV*1e6:.3f} ueV")
print(f"Integral J by quadrature: {J_num:.6f}")
print(f"pi^2/6: {J_exact:.6f}")
for temp in (0.05, 0.1, 0.2):
    print(f"C at {temp:.2f} K: {heat_capacity(temp):.4f} uJ/(cm^3 K)")
print(f"C at T in SI: {C:.4f} J/(m^3 K)")
print(f"C at T from diagonalized dipoles: {C_diag:.4f} uJ/(cm^3 K)")
print(f"Most active x = E/kT: {x_peak:.4f}")
print(f"Most active splitting: {x_peak*k*T/eV*1e6:.2f} ueV")
print(f"Excited dipoles: {excited*1e-6:.3e} 1/cm^3")
print(f"Heat from {T_low:.2f} K to T: {heat*1e3:.3f} nJ/cm^3")
print(f"Upper band edge E_max: {E_max/eV*1e3:.2f} meV")
print(f"Lower band edge E_min: {E_min/eV*1e6:.2f} ueV")
print(f"All dipoles in the band: {total_dipoles*1e-6:.2e} 1/cm^3")
print(f"E_max/kT: {X_top:.2f}")
print(f"Upper-edge relative loss, bound: {top_bound:.1e}")
print(f"Lower-edge relative loss, bound: {bottom_bound:.1e}")
print(f"E_max/kT at 1 percent upper-edge loss: {X_one:.3f}")
print(f"Temperature of 1 percent upper-edge loss: {T_one:.3f} K")
print(f"Debye temperature: {theta_D:.0f} K")
print(f"Atom density: {atoms*1e-6:.1e} 1/cm^3")
print(f"Debye integral: {debye_int:.4f}")
print(f"Phonon heat capacity at T: {phonons(T):.5f} uJ/(cm^3 K)")
print(f"Phonon part relative to C: {100*phonons(T)/C:.2f} percent")
print(f"Phonons equal dipoles at: {T_cross:.3f} K")
print(f"Relaxation constant a: {rate_a:.1e} 1/(s K^3)")
print(f"Measuring time: {t_meas:.0f} s")
print(f"Fastest rate R at most active x: {max_rate(x_peak, T):.3e} 1/s")
print(f"Average L, logarithmic formula: {L:.4f}")
print(f"Average L, direct double integral: {L_direct:.4f}")
print(f"P that gives the same C: {n0_eng/L:.3e} 1/(eV cm^3)")
print(f"Local exponent of C in T, formula: {exponent:.4f}")
print(f"Local exponent of C in T, direct: {exponent_direct:.4f}")
print(f"Rise of C for tenfold time: {100*time_gain:.2f} percent")
print(f"Dipole moment: {dipole/eV*1e9:.3f} e nm")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Mean spacing of excited dipoles: {spacing*1e9:.1f} nm")
print(f"Dipole coupling / kT at that spacing: {coupling/(k*T):.2e}")
print(f"Well vibration quantum: {well_quantum/eV*1e3:.1f} meV")
print(f"log10 of higher-level part relative to C: {log_well:.0f}")
print("all good")
```

It prints:

```
Density of splittings n0: 1.00e+21 1/(eV cm^3)
Density of splittings n0 in SI: 6.2415e+45 1/(J m^3)
Temperature T: 0.10 K
Thermal energy kT: 8.617 ueV
Integral J by quadrature: 1.644934
pi^2/6: 1.644934
C at 0.05 K: 0.0979 uJ/(cm^3 K)
C at 0.10 K: 0.1957 uJ/(cm^3 K)
C at 0.20 K: 0.3914 uJ/(cm^3 K)
C at T in SI: 0.1957 J/(m^3 K)
C at T from diagonalized dipoles: 0.1957 uJ/(cm^3 K)
Most active x = E/kT: 2.3994
Most active splitting: 20.68 ueV
Excited dipoles: 5.973e+15 1/cm^3
Heat from 0.05 K to T: 7.339 nJ/cm^3
Upper band edge E_max: 1.00 meV
Lower band edge E_min: 0.10 ueV
All dipoles in the band: 1.00e+18 1/cm^3
E_max/kT: 116.05
Upper-edge relative loss, bound: 3.3e-47
Lower-edge relative loss, bound: 7.9e-08
E_max/kT at 1 percent upper-edge loss: 8.652
Temperature of 1 percent upper-edge loss: 1.341 K
Debye temperature: 200 K
Atom density: 4.0e+22 1/cm^3
Debye integral: 25.9758
Phonon heat capacity at T: 0.01614 uJ/(cm^3 K)
Phonon part relative to C: 8.25 percent
Phonons equal dipoles at: 0.348 K
Relaxation constant a: 1.0e+08 1/(s K^3)
Measuring time: 10 s
Fastest rate R at most active x: 1.657e+06 1/s
Average L, logarithmic formula: 9.5582
Average L, direct double integral: 9.5582
P that gives the same C: 1.046e+20 1/(eV cm^3)
Local exponent of C in T, formula: 1.1569
Local exponent of C in T, direct: 1.1569
Rise of C for tenfold time: 12.05 percent
Dipole moment: 0.020 e nm
Relative permittivity: 10
Mean spacing of excited dipoles: 55.1 nm
Dipole coupling / kT at that spacing: 3.99e-05
Well vibration quantum: 5.0 meV
log10 of higher-level part relative to C: -245
all good
```
